# Threshold photoionization of ground-state hydrogen from the Coulomb-wave dipole integral: verification in Python

```python
"""Photoionization of ground-state hydrogen at threshold.

Result under test (fixed nucleus, electric-dipole approximation):
    sigma_th = 2^9 pi^2 alpha a0^2 / (3 exp(4)), about 6.30 Mb.
Symbols, in Hartree atomic units unless a name carries another unit:
    omega  photon energy          k   photoelectron wave number
    R      radial dipole integral between 1s and an energy-normalized p wave
    alpha  fine-structure constant    a0  Bohr radius
    charge, mass  nuclear charge and reduced mass (both 1 by default)
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import eval_genlaguerre, jv, zeta
from pyscf import gto, scf

alpha = const.fine_structure
a0 = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
megabarn_per_a0sq = a0**2 / 1e-22
hc_ev_nm = const.h * const.c / const.e * 1e9


def legendre_grid(upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * upper * (x + 1), 0.5 * upper * w


def radial_square(k):
    """Derived closed form of R^2 for k > 0."""
    return (256 * np.exp(-4 * np.arctan(k) / k)
            / ((1 + k*k)**5 * (1 - np.exp(-2 * np.pi / k))))


def sigma_formula(omega):
    k = np.sqrt(2 * omega - 1)
    return 4 * np.pi**2 * alpha * omega * radial_square(k) / 3


def sigma_direct(omega, charge=1.0, mass=1.0):
    """Cross section by quadrature over the regular Coulomb wave."""
    k = np.sqrt(2 * mass * (omega - 0.5 * mass * charge**2))
    inverse_length = mass * charge
    r, w = legendre_grid(40 / inverse_length, 140)
    wave = np.array([float(mp.re(mp.coulombf(1, -inverse_length / k, k * x)))
                     for x in r])
    wave *= np.sqrt(2 * mass / (np.pi * k))
    ground = 2 * inverse_length**1.5 * r * np.exp(-inverse_length * r)
    radial = np.sum(w * ground * r * wave)
    return 4 * np.pi**2 * alpha * omega * radial**2 / 3


# Threshold wave: differential equation and low-energy Coulomb limit
def threshold_wave_mp(r):
    return mp.sqrt(2 * r) * mp.besselj(3, mp.sqrt(8 * r))


for radius in (1.0, 3.0, 9.0):
    residual = (mp.diff(threshold_wave_mp, radius, 2)
                + (2 / radius - 2 / radius**2) * threshold_wave_mp(radius))
    assert abs(residual) < 1e-7
small_k = 0.01
for radius in (1.0, 5.0):
    coulomb = mp.re(mp.coulombf(1, -1 / small_k, small_k * radius))
    coulomb *= mp.sqrt(2 / (mp.pi * small_k))
    # the remaining difference is of order k^2 r^2
    assert abs(coulomb - threshold_wave_mp(radius)) < 5e-3

# Threshold integrals in length and velocity form
r_grid, weight = legendre_grid(60, 240)
wave0 = np.sqrt(2 * r_grid) * jv(3, np.sqrt(8 * r_grid))
ground_1s = 2 * r_grid * np.exp(-r_grid)
R_length = np.sum(weight * ground_1s * r_grid * wave0)
# (d/dr - 1/r) acting on 2 r exp(-r), with its sign reversed
ground_slope = 2 * (1 - r_grid) * np.exp(-r_grid)
velocity = -np.sum(weight * wave0 * (ground_slope - ground_1s / r_grid))
R_threshold = 16 * np.exp(-2)
assert abs(R_length - R_threshold) < 1e-8
assert abs(velocity - 8 * np.exp(-2)) < 1e-8
sigma_th = 2**9 * np.pi**2 * alpha / (3 * np.exp(4))
sigma_th_quadrature = 4 * np.pi**2 * alpha * 0.5 * R_length**2 / 3
assert abs(sigma_th_quadrature / sigma_th - 1) < 1e-8
assert abs(sigma_th * megabarn_per_a0sq - 6.30) < 0.01

# Closed form at finite energy, and its scaling with charge and mass
wavelength_nm = 13.5
photon_ev = hc_ev_nm / wavelength_nm
omega_euv = photon_ev / hartree_ev
for omega in (0.505, 1.0, omega_euv):
    assert abs(sigma_direct(omega) / sigma_formula(omega) - 1) < 1e-6
for charge, mass in ((1.2, 1.0), (1.0, 0.8)):
    scaled = sigma_formula(omega_euv / (mass * charge**2)) / (mass*charge)**2
    assert abs(sigma_direct(omega_euv, charge, mass) / scaled - 1) < 1e-6
assert abs(radial_square(1e-3) / R_threshold**2 - 1) < 1e-5


# Bound levels: continuity across threshold and the oscillator sum rule
def bound_radial_square(n):
    x = 2 * r_grid / n
    norm = 1 / np.sqrt(n**2 * (n + 1.0) * n * (n - 1.0))
    wave = norm * x**2 * np.exp(-x / 2) * eval_genlaguerre(n - 2, 3, x)
    return np.sum(weight * ground_1s * r_grid * wave)**2


scaled30 = 30**3 * bound_radial_square(30)
scaled60 = 60**3 * bound_radial_square(60)
bound_limit = (4 * scaled60 - scaled30) / 3
assert abs(bound_limit / R_threshold**2 - 1) < 1e-4
last_n = 60
f_bound = sum(2 / 3 * 0.5 * (1 - 1 / n**2) * bound_radial_square(n)
              for n in range(2, last_n + 1))
f_bound += R_threshold**2 / 3 * zeta(3, last_n + 1)
f_continuum = quad(lambda k: (1 + k*k) / 3 * radial_square(k) * k,
                   0, np.inf, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
assert abs(f_bound + f_continuum - 1) < 2e-6


# Prefactor: driven atom propagated in time in a large box
def sigma_from_propagation(omega, field):
    step = 0.1
    r = step * np.arange(1, 2501)
    energies, vectors = eigh_tridiagonal(
        1 / step**2 + 1 / r**2 - 1 / r, np.full(r.size - 1, -0.5 / step**2),
        select="v", select_range=(-1.0, 4.0))
    dipole = vectors.T @ (2 * r**2 * np.exp(-r)) * np.sqrt(step / 3)
    gap = energies + 0.5

    def derivative(t, state):
        strength = field * np.cos(omega * t)
        coupling = dipole * np.exp(1j * gap * t)
        out = np.empty_like(state)
        out[0] = -1j * strength * np.sum(coupling.conj() * state[1:])
        out[1:] = -1j * strength * coupling * state[0]
        return out

    state = np.zeros(energies.size + 1, complex)
    state[0] = 1
    per_cycle, early, late = 128, 10, 30
    dt = 2 * np.pi / omega / per_cycle
    ionized = {}
    for i in range(late * per_cycle):
        t = i * dt
        s1 = derivative(t, state)
        s2 = derivative(t + dt / 2, state + dt / 2 * s1)
        s3 = derivative(t + dt / 2, state + dt / 2 * s2)
        s4 = derivative(t + dt, state + dt * s3)
        state = state + dt / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
        if i + 1 in (early * per_cycle, late * per_cycle):
            ionized[i + 1] = np.sum(np.abs(state[1:][energies > 0])**2)
    rate = ((ionized[late * per_cycle] - ionized[early * per_cycle])
            / ((late - early) * per_cycle * dt))
    intensity = field**2 / (8 * np.pi * alpha)
    return omega * rate / intensity


omega_test = 1.0
sigma_time = sigma_from_propagation(omega_test, 0.002)
time_ratio = sigma_time / sigma_formula(omega_test)
# finite duration, sudden switching and grid step limit the accuracy
assert abs(time_ratio - 1) < 0.02

# Orbital contraction in a C-H bond: methane, RHF, minimal basis,
# with the carbon functions held fixed
h_shell = gto.basis.load("sto-6g", "H")[0]
h_atom = gto.M(atom="H 0 0 0", basis="sto-6g", spin=1, verbose=0)
table_exponent = -h_atom.intor("int1e_nuc")[0, 0]  # mean 1/r of the orbital
bond_angstrom = 1.09
d = bond_angstrom / np.sqrt(3)
methane = [("C", (0, 0, 0)), ("H", (d, d, d)), ("H", (d, -d, -d)),
           ("H", (-d, d, -d)), ("H", (-d, -d, d))]


def methane_energy(exponent):
    factor = (exponent / table_exponent)**2
    shell = [0] + [[p[0] * factor, p[1]] for p in h_shell[1:]]
    mol = gto.M(atom=methane, basis={"C": "sto-6g", "H": [shell]}, verbose=0)
    solver = scf.RHF(mol)
    energy = solver.kernel()
    assert solver.converged
    return energy


fit = minimize_scalar(methane_energy, bounds=(0.9, 1.5), method="bounded",
                      options={"xatol": 1e-3})
bond_charge = float(fit.x)
assert 1.0 < bond_charge < 1.45
assert fit.fun < methane_energy(1.0)

# Worked example and sizes of neglected effects
sigma_th_mb = sigma_th * megabarn_per_a0sq
sigma_euv_mb = sigma_formula(omega_euv) * megabarn_per_a0sq
# This model scales the nuclear charge along with the orbital, which a bond
# does not do, so its factor is not the effect of contraction alone.
sigma_bond_mb = (sigma_formula(omega_euv / bond_charge**2) / bond_charge**2
                 * megabarn_per_a0sq)
density_nm3 = 50.0
film_nm = 40.0
nm2_per_mb = 1e-4
absorb_free = density_nm3 * sigma_euv_mb * nm2_per_mb
absorb_bond = density_nm3 * sigma_bond_mb * nm2_per_mb
reduced_mass = 1 / (1 + const.m_e / const.m_p)
threshold_ev = 0.5 * hartree_ev


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("fine-structure constant", alpha, "", 7)
show("a0 squared", megabarn_per_a0sq, "Mb", 6)
show("threshold photon energy, fixed nucleus", threshold_ev, "eV", 6)
show("threshold wavelength, fixed nucleus", hc_ev_nm / threshold_ev, "nm", 6)
show("threshold R, closed form", R_threshold, "a.u.", 7)
show("threshold R, quadrature", R_length, "a.u.", 7)
show("threshold R squared", R_threshold**2, "a.u.", 7)
show("threshold velocity integral, quadrature", velocity, "a.u.", 7)
show("threshold cross section", sigma_th, "a0^2", 6)
show("threshold cross section", sigma_th_mb, "Mb", 5)
show("n^3 R_n^2 at n=30", scaled30, "a.u.", 6)
show("n^3 R_n^2 at n=60", scaled60, "a.u.", 6)
show("n^3 R_n^2 extrapolated", bound_limit, "a.u.", 6)
show("bound oscillator strength", f_bound, "", 6)
show("continuum oscillator strength", f_continuum, "", 6)
show("sum of oscillator strengths", f_bound + f_continuum, "", 7)
show("photon energy in time propagation", omega_test, "hartree", 3)
show("propagated / formula cross section", time_ratio, "", 5)
show("lithography wavelength", wavelength_nm, "nm", 4)
show("lithography photon energy", photon_ev, "eV", 5)
show("lithography photon energy", omega_euv, "hartree", 5)
show("photoelectron k at 13.5 nm", np.sqrt(2*omega_euv - 1), "a.u.", 5)
show("photoelectron energy at 13.5 nm", photon_ev - threshold_ev, "eV", 5)
show("free-atom cross section at 13.5 nm", sigma_euv_mb, "Mb", 4)
show("threshold / 13.5 nm cross section", sigma_th_mb / sigma_euv_mb, "", 4)
show("hydrogen density in resist, rough", density_nm3, "nm^-3", 3)
show("film thickness, rough", film_nm, "nm", 3)
show("hydrogen absorption, free atoms", 1e3 * absorb_free, "um^-1", 3)
show("absorbed in film by hydrogen, free atoms",
     100 * (1 - np.exp(-absorb_free * film_nm)), "%", 3)
show("C-H length used, rough", bond_angstrom, "angstrom", 3)
show("hydrogen exponent in methane", bond_charge, "a.u.", 3)
show("scaled-charge cross section at 13.5 nm", sigma_bond_mb, "Mb", 3)
show("scaled-charge / free cross section", sigma_bond_mb / sigma_euv_mb, "", 3)
show("hydrogen absorption, scaled charge", 1e3 * absorb_bond, "um^-1", 3)
show("absorbed in film by hydrogen, scaled charge",
     100 * (1 - np.exp(-absorb_bond * film_nm)), "%", 3)
show("threshold energy with proton mass", threshold_ev*reduced_mass, "eV", 6)
show("threshold cross section with proton mass",
     sigma_th_mb / reduced_mass**2, "Mb", 5)
show("proton-mass change of threshold cross section",
     100 * (1 / reduced_mass**2 - 1), "%", 3)
# the q^2 retardation term of the total cross section cancels at threshold
show("(q a0)^2 at threshold, where its term cancels", (0.5 * alpha)**2, "", 2)
show("retardation scale (q a0)^2 at 13.5 nm", (omega_euv * alpha)**2, "", 2)
print("no test failed")
```

It prints:

```
fine-structure constant: 0.007297353
a0 squared: 28.0029 Mb
threshold photon energy, fixed nucleus: 13.6057 eV
threshold wavelength, fixed nucleus: 91.1267 nm
threshold R, closed form: 2.165365 a.u.
threshold R, quadrature: 2.165365 a.u.
threshold R squared: 4.688804 a.u.
threshold velocity integral, quadrature: 1.082682 a.u.
threshold cross section: 0.225131 a0^2
threshold cross section: 6.3043 Mb
n^3 R_n^2 at n=30: 4.70795 a.u.
n^3 R_n^2 at n=60: 4.69358 a.u.
n^3 R_n^2 extrapolated: 4.68879 a.u.
bound oscillator strength: 0.565004
continuum oscillator strength: 0.434996
sum of oscillator strengths: 0.9999999
photon energy in time propagation: 1 hartree
propagated / formula cross section: 0.9971
lithography wavelength: 13.5 nm
lithography photon energy: 91.84 eV
lithography photon energy: 3.3751 hartree
photoelectron k at 13.5 nm: 2.3979 a.u.
photoelectron energy at 13.5 nm: 78.234 eV
free-atom cross section at 13.5 nm: 0.02516 Mb
threshold / 13.5 nm cross section: 250.6
hydrogen density in resist, rough: 50 nm^-3
film thickness, rough: 40 nm
hydrogen absorption, free atoms: 0.126 um^-1
absorbed in film by hydrogen, free atoms: 0.502 %
C-H length used, rough: 1.09 angstrom
hydrogen exponent in methane: 1.18 a.u.
scaled-charge cross section at 13.5 nm: 0.05 Mb
scaled-charge / free cross section: 1.99
hydrogen absorption, scaled charge: 0.25 um^-1
absorbed in film by hydrogen, scaled charge: 0.995 %
threshold energy with proton mass: 13.5983 eV
threshold cross section with proton mass: 6.3112 Mb
proton-mass change of threshold cross section: 0.109 %
(q a0)^2 at threshold, where its term cancels: 1.3e-05
retardation scale (q a0)^2 at 13.5 nm: 0.00061
no test failed
```
